**The question.** In NH₂ the valence configuration $(2a_1)^2(1b_2)^2(3a_1)^2(1b_1)^1$ gives the state $^2B_1$, and $(2a_1)^2(1b_2)^2(3a_1)^1(1b_1)^2$ gives $^2A_1$; $1a_1$ is the nitrogen core. Which way, and how far, does the bond angle $\theta$ move when an electron is promoted, or when one level or coupling is changed?

**What the diagram assumes.** The molecule AH₂ lies in the $yz$ plane, with $z$ bisecting the angle. The basis is orthonormal: $s$ and three $p$ orbitals on A, and $h_1,h_2$ on the hydrogens. Bond lengths are fixed, the hydrogens do not couple to each other, and the total energy is the sum of the electrons' orbital energies. The $p$ level lies at zero, $s$ at $-\Delta<0$, and hydrogen at $-D$. Each hydrogen couples to $s$ by $-U$ and to a $p$ orbital by $-V\cos\gamma$, where $\gamma$ is the angle between orbital axis and bond.

**Where the $\sqrt2$ comes from.** The bonds point along $(0,\pm\sin(\theta/2),\cos(\theta/2))$. Each combination $h_\pm=(h_1\pm h_2)/\sqrt2$ collects two equal couplings, divided by $\sqrt2$:

- $b_2$: $h_-$ couples to $p_y$ by $-V\sqrt{2}\sin(\theta/2)$.
- $a_1$: $h_+$ couples to $p_z$ by $-V\sqrt{2}\cos(\theta/2)$ and to $s$ by $-U\sqrt{2}$.
- $b_1$: $p_x$ is uncoupled, so $1b_1$ stays at zero.

With $q=\cos^2(\theta/2)$, $P=(V\sqrt{2})^2$ and $S=(U\sqrt{2})^2$, the $1b_2$ level is

$$e_b=-\frac D2-\sqrt{\frac{D^2}4+P(1-q)},$$

and the $a_1$ determinant gives

$$Pq=E(E+D)-\frac{SE}{E+\Delta}.\tag{1}$$

Its two lowest roots, $e_1$ and $e_2$, are $2a_1$ and $3a_1$.

**Why $p$ orbitals alone give a right angle.** Without $s$, the two filled bonding levels sum to

$$-D-\sqrt{D^2/4+P(1-q)}-\sqrt{D^2/4+Pq}.$$

The radicands have a constant sum and the square root is concave. The minimum therefore makes them equal: $q=1/2$, $\theta=\pi/2$.

**Why $3a_1$ falls.** Differentiation gives

$$\frac{de_b}{dq}=\frac{P}{\sqrt{D^2+4P(1-q)}},\qquad \frac{de_i}{dq}=\frac{P}{2e_i+D-S\Delta/(e_i+\Delta)^2}.$$

In the linear molecule $p_z$ decouples, with $E=0$. The other two $a_1$ roots have the product $D\Delta-S$. Thus $p_z$ is the middle root if $\eta\equiv S/\Delta>D$, which we assume. For a small bend $\delta=\pi-\theta$ we have $q\approx\delta^2/4$, so

$$e_b-e_b(\delta=0)\approx\frac{P\delta^2}{4\sqrt{D^2+4P}},\qquad e_2\approx-\frac{P\delta^2}{4(\eta-D)}.$$

Both move quadratically: $1b_2$ rises as it loses coupling, and $3a_1$ is pushed down by the antibonding level that $s$ has lifted above it.

**The diagram in numbers.** Assume $V$ = 5 eV, $U$ = 5 eV, $\Delta$ = 10 eV and $D$ = 0 eV. All numbers below belong to this model of NH₂.

| Level (eV) | 180° | 150° | 120° | 90° |
|---|---|---|---|---|
| $3a_1$ | 0 | -0.57 | -1.64 | -2.65 |
| $1b_2$ | -7.07 | -6.83 | -6.12 | -5.00 |
| $2a_1$ | -13.66 | -13.71 | -13.86 | -14.07 |

**The electron-count rule is an inequality.** With $n$ electrons in $3a_1$, the energy is

$$W_n=2e_1+2e_b+ne_2.$$

The linear shape is unstable when $K_n=(dW_n/dq)_{q=0}$ is negative. Here $K_0$ = 5.52 eV, $K_1$ = -4.48 eV and $K_2$ = -14.48 eV. Four valence electrons ($n=0$) give a linear molecule; five ($n=1$) and six to eight ($n=2$) give a bent one.

**A formula to reason with.** For an estimate, hold $e_1$ constant and replace $E+\Delta$ by $\Delta$ in (1). The $s$ orbital then acts by raising $h_+$ by $\eta$:

$$e_2\approx\frac{\eta-D}2-\sqrt{\frac{(\eta-D)^2}4+Pq}.$$

Setting $dW_n/dq=0$ gives

$$q\approx\frac{n^2(P+D^2/4)-(\eta-D)^2}{(n^2+4)P}.\tag{2}$$

At $D=0$ this is $(n^2-r)/(n^2+4)$, with $r=2U^4/(V^2\Delta^2)$. Larger $q$ means a smaller angle; a negative value means that the minimum is linear.

**Promote an electron, $^2B_1\to{}^2A_1$.** Lowering $n$ from two to one halves the pull of $3a_1$ toward bending and leaves the resistance of $1b_2$, so the angle should open. Equation (2) predicts an opening of 45.9°. Minimising $W_n$ with the roots of (1) gives 99.7° for $^2B_1$ and 136.5° for $^2A_1$, an opening of 36.8°.

**Add or remove a $1b_1$ electron.** This level is flat, so the angle does not change.

**Change one parameter.** Deepening $s$ or strengthening $V$ lowers $r$ and should close the angle. Strengthening $U$ raises $r$ and should open it. Lowering the hydrogen level offsets $\eta$ and should close it, since (2) gives $\partial q/\partial D=2\eta/[(n^2+4)P]>0$ at $D=0$. The table lists the angle changes in degrees for assumed new values.

| New value | $^2B_1$, estimate (2) | $^2B_1$, calculated | $^2A_1$, estimate (2) | $^2A_1$, calculated |
|---|---|---|---|---|
| $\Delta$ = 12 eV | -2.2 | -2.0 | -5.5 | -1.9 |
| $V$ = 5.5 eV | -1.3 | -1.2 | -3.2 | -2.8 |
| $U$ = 5.5 eV | 3.4 | 2.8 | 10.1 | 5.1 |
| $D$ = 1 eV | -2.9 | -1.9 | -6.6 | -4.3 |

Each predicted sign is confirmed. On deepening $s$, the $^2A_1$ angle closes by less than half the estimate. One opposing term is the weakened fall of $2a_1$, which (2) leaves out: at the original $^2A_1$ angle, $de_1/dq$ changes from -0.80 to -0.59 eV.

**Raise $U$ until $^2A_1$ straightens.** At $D=0$, equation (2) makes a state linear for $r\ge n^2$. The $^2A_1$ state should therefore straighten first, at $U=(V\Delta/\sqrt2)^{1/2}$ = 5.95 eV. Solving $K_1=0$ gives 6.82 eV, where $^2B_1$ is still bent, at 112.6°. Five valence electrons share the energy $W_1$, so their bent shape rests on $U$ lying below this threshold.